Allan variance of telegraph noise and the position of its maximum

**Q:** A single oxide trap makes a transistor current jump between two levels. Why should averaging such a signal produce a characteristic time? Longer averaging ought simply to reduce the noise.

**A:** It does reduce the variance of each average. The Allan variance measures something else: the change from one average to the next. Let m₁ and m₂ be the means of the current over two adjacent windows of length T, with no gap between them. Then

A(T) = ½⟨(m₂ − m₁)²⟩.

If T is very short, the trap usually stays in one state through both windows and the means agree. If T is very long, each window contains many switches and both means lie near the long-time average. The difference is small at both ends, so there must be a maximum between them. Its position follows from the covariance of the current.

**Q:** Then derive the covariance first. I do not accept an exponential merely because it is convenient.

**A:** The assumption is that capture and emission have no memory. An empty trap captures an electron at the constant rate 1/τc, and a filled trap emits it at the constant rate 1/τe. Thus τc is the mean time spent empty and τe the mean time spent filled. If P(t) is the probability of being filled,

dP/dt = (1 − P)/τc − P/τe = 1/τc − P/τ,

1/τ = 1/τc + 1/τe.

Setting the derivative to zero gives the stationary filled fraction

p = τ/τc = τe/(τc + τe).

The deviation from p obeys d(P − p)/dt = −(P − p)/τ, so

P(t) = p + [P(0) − p] exp(−t/τ).

Write the current as I = I₀ − ΔI n, where n is 0 for an empty trap and 1 for a filled one. The product n(0)n(t) is 1 when the trap is filled at both times. It is filled at time zero with probability p, and the solution above is then used with P(0) = 1:

⟨n(0)n(t)⟩ = p[p + (1 − p)exp(−t/τ)].

Subtracting p² and multiplying by (−ΔI)² gives, for t ≥ 0,

C(t) = s² exp(−t/τ), s² = p(1 − p)ΔI².

In a stationary signal the covariance depends on the size of the time difference, so for either sign t is replaced by |t|. The minus sign of the current step has disappeared in the square.

**Q:** So τ is not the mean time between switches?

**A:** No. It is shorter than either mean dwell time, because both processes help to erase the memory of the initial state. For τc = τe it is half of one dwell time. For very unequal dwell times it approaches the shorter one.

**Q:** Now the Allan variance. Where does the unknown mean current go?

**A:** It cancels in m₂ − m₁. Let δm₁ and δm₂ be the deviations from the common mean. Then

A = ½[⟨δm₁²⟩ + ⟨δm₂²⟩ − 2⟨δm₁δm₂⟩] = V − K.

Here V is the variance of one window mean, the same for both windows by stationarity, and K is the covariance of the two means.

For V, both times run over the same window. The halves of the square with t > t′ and t < t′ contribute equally, so

V = (2s²/T²) ∫₀ᵀ dt ∫₀ᵗ dt′ exp[−(t − t′)/τ].

The inner integral is τ[1 − exp(−t/τ)]. Integrating this over t gives τ{T − τ[1 − exp(−T/τ)]}. With x = T/τ,

V = 2s²(x − 1 + e⁻ˣ)/x².

For K, t′ lies in the first window and t in the second. Since t is always the later time, no absolute value remains and the integral factorizes:

K = (s²/T²) [∫ from T to 2T of exp(−t/τ)dt] [∫₀ᵀ exp(t′/τ)dt′].

The first bracket is τe⁻ˣ(1 − e⁻ˣ), and the second is τ(eˣ − 1). The factor e⁻ˣ turns the second into τ(1 − e⁻ˣ), so

K = s²(1 − e⁻ˣ)²/x².

**Q:** Please do the subtraction explicitly. A lost factor of two would move the maximum.

**A:** Expanding the square gives

V − K = (s²/x²)[2x − 2 + 2e⁻ˣ − 1 + 2e⁻ˣ − e⁻²ˣ].

Therefore

A(T) = s²F(x), F(x) = N(x)/x²,

N(x) = 2x − 3 + 4e⁻ˣ − e⁻²ˣ.

**Q:** Can the short-window limit be obtained without these exponentials?

**A:** Yes, by counting switches. First expand the formula:

4e⁻ˣ = 4 − 4x + 2x² − 2x³/3 + …

e⁻²ˣ = 1 − 2x + 2x² − 4x³/3 + …

In N the constant, linear and quadratic terms cancel. The cubic terms give −2/3 + 4/3 = 2/3, so F → 2x/3.

Now count. One full cycle lasts τc + τe on average and contains two switches, so the switching rate is r = 2/(τc + τe). For T much shorter than both dwell times, the two windows together contain one switch with probability 2rT, and more than one can be neglected. If the switch comes a time a after the start of the first window, the means differ by ΔI a/T. A switch in the second window gives the mirror image. The average of (a/T)² over a uniform a is 1/3, hence

A ≈ ½ · 2rT · ΔI²/3 = rTΔI²/3.

From the definitions, p(1 − p)/τ = 1/(τc + τe) = r/2. The count therefore equals (2/3)s²T/τ, in agreement with the expansion.

For long windows the exponentials vanish and

F → 2/x − 3/x² = (2/x)[1 − 3/(2x)].

The leading term, A = 2s²τ/T, is the averaging of noise whose memory is short compared with the window.

**Q:** A rise and a fall prove that a maximum exists, not that there is just one. Where is it?

**A:** Differentiate N first:

N′ = 2 − 4e⁻ˣ + 2e⁻²ˣ = 2(1 − e⁻ˣ)².

The quotient rule then gives

F′ = h/x³, h = xN′ − 2N.

For x > 0 the sign of F′ is the sign of h. Differentiating again,

N″ = 4e⁻ˣ(1 − e⁻ˣ),

h′ = N′ + xN″ − 2N′ = xN″ − N′

= 2(1 − e⁻ˣ)[2xe⁻ˣ − 1 + e⁻ˣ]

= 2(1 − e⁻ˣ)e⁻ˣ(1 + 2x − eˣ).

The factors before the last bracket are positive. The function eˣ − 1 − 2x is zero at x = 0, starts downward with slope −1, and is convex. It therefore has one positive root, at x = 1.2564. So h starts from zero, rises up to this point and falls afterwards. At large x it behaves as 2x − 2(2x − 3) = −2x + 6, which has no lower bound. Hence h crosses zero once, from plus to minus, and F has a single maximum.

Its condition, h = 0, is

x(1 − e⁻ˣ)² = 2x − 3 + 4e⁻ˣ − e⁻²ˣ.

The numerical root is x* = 1.8926, so

T* = 1.8926 τ.

At this root e⁻ˣ = 0.15068. The left side is 1.8926 × 0.84932² = 1.3652, and the right side is 3.7852 − 3 + 0.6027 − 0.0227 = 1.3652. Dividing the condition by x² also gives the height:

F(x*) = (1 − e⁻ˣ*)²/x* = 0.3811,

where the exponential is evaluated at x*.

**Q:** What if the instrument pauses between windows?

**A:** A pause d moves the second window later and multiplies K by exp(−d/τ), while V is unchanged:

A = V − K exp(−d/τ).

For d much longer than τ, A becomes V. This can be written as

V = 2s² ∫₀¹ (1 − v)e⁻ˣᵛ dv,

which falls steadily as x grows. The maximum has gone. The factor 1.8926 thus belongs to adjacent windows without a gap.

**Q:** Conversely, does a maximum of the right shape prove that the noise is telegraph noise?

**A:** No. After the first step the derivation used the covariance alone. A Gaussian process with the same exponential covariance has the same A(T), although its current takes a continuous range of values. The two discrete levels must be seen in the time trace or in its histogram.

**Q:** Put numbers on it. How large is the effect in a small silicon transistor?

**A:** Take a gate 100 nm wide and 50 nm long, a 2 nm SiO₂ oxide, a drain current of 5 µA and a transconductance of 50 µA/V, at 300 K. The trap lies 0.5 nm inside the oxide, measured from the silicon.

Spread the trapped charge q evenly over the gate area and hold the silicon surface potential and field fixed. The extra field then exists between the gate and the trap, over the fraction 1 − 0.5/2 = 0.75 of the oxide. The threshold shift is

ΔV = 0.75 q/(Cox W L).

The oxide capacitance is 1.727 µF/cm² and the area is 5 × 10⁻¹¹ cm², so the shift is 1.39 mV. Multiplication by the transconductance gives ΔI = 69.6 nA, or 1.4% of the drain current.

Let τc = 12 ms and τe = 4 ms. Then

τ = 12 × 4/(12 + 4) = 3 ms, p = 4/16 = 0.25,

s² = 0.25 × 0.75 × (69.6 nA)² = 908 nA².

The maximum is at T* = 1.8926 × 3 ms = 5.68 ms. Its height is 0.3811 × 908 = 346 nA², which corresponds to an Allan deviation of 18.6 nA.

As a test that does not use the covariance, 600,000 capture and emission cycles were drawn with random exponential dwell times, and their window means were compared directly. At this window length the result was 346.9 ± 0.5 nA², against 346.1 nA² from the formula. The difference is about one and a half standard errors.

**Q:** How well could I read τ from the peak of a real record?

**A:** That depends on the length of the record, because the top is flat. F stays within 1% of its maximum from x = 1.59 to x = 2.25. In this example that means windows from 4.8 to 6.8 ms. Taking either end for the peak would give a τ that is 16% too small or 19% too large.

A 60 s record holds about 10,600 windows of 5.68 ms. In the simulation, the peak height scattered by 1.7% from one such record to another (an estimate from about 160 records, uncertain by about 0.1 percentage point), which is more than the 1% that defines the flat region. Neighbouring points of one measured curve share the same data, so much of this scatter moves them up or down together and does not translate directly into an error of the peak position. A smooth curve fitted over the whole top of a long record can therefore locate the peak more closely than the width of the flat region suggests.

For one isolated trap the two flanks offer another route. Let A₁ be measured at a short window T₁ ≪ τ and A₂ at a long window T₂ ≫ τ. To leading order,

A₁/T₁ = 2s²/(3τ), A₂T₂ = 2s²τ.

Dividing the second by the first eliminates the amplitude:

τ = √[A₂T₁T₂/(3A₁)].

This fails if another noise source dominates either flank.

**Q:** Real oxides contain more than one trap. Do the peaks just add?

**A:** They add if the traps switch independently and each contributes its own fixed current step. The cross-covariances then vanish, and

A(T) = Σᵢ sᵢ²F(T/τᵢ).

Add a slow trap with τc = 200 ms, τe = 600 ms and the same current step. It has τ = 150 ms and p = 0.75. Since p(1 − p) is the same as before, so is its variance. Alone, it would peak at 283.9 ms.

Together the traps give maxima at 6.30 ms (370 nA²) and 259 ms (366 nA²), with a minimum of 254 nA² at 39 ms. Both maxima have moved inward. Near the first, the slow trap adds a rising contribution, which pushes the peak to longer windows. Near the second, the fast trap adds a falling one, which pushes the peak to shorter windows. Dividing the observed positions by 1.8926 would give 3.33 ms instead of 3 ms, and 137 ms instead of 150 ms.

**Q:** Those correlation times differ by a factor of 50. What if they are closer?

**A:** For two traps of equal variance, a numerical search finds two maxima when the ratio of correlation times exceeds about 11.3, and one maximum below that. For unequal variances the threshold depends on their ratio, so this number should not be carried over.

With τ = 3 ms and 15 ms, a ratio of 5, the single peak lies at 11.66 ms. Read as one trap, it gives

τ = 11.66 ms/1.8926 = 6.16 ms,

which belongs to neither trap. A single maximum is therefore no proof of a single trap. The number of current levels is a useful second piece of evidence: two independent traps with unequal steps produce four levels, and with equal steps three.

**Q:** And a great many traps, with correlation times spread over decades?

**A:** Suppose the variance is spread uniformly in ln τ, with an amount g per unit of ln τ. At fixed T a change of ln τ is an equal and opposite change of ln x, so

A = g ∫₀^∞ F(x)dx/x = g ∫₀^∞ N(x)dx/x³.

Integrate by parts twice. The boundary terms are −N/(2x²) and −N′/(2x). Both vanish at zero, where N ~ 2x³/3 and N′ ~ 2x², and both vanish at infinity, where N ~ 2x and N′ → 2. What remains is

A = (g/2) ∫₀^∞ N″dx/x = 2g ∫₀^∞ (e⁻ˣ − e⁻²ˣ)dx/x.

To evaluate it, write

(e⁻ˣ − e⁻²ˣ)/x = ∫₁² e⁻ˣʸ dy.

The integrand is positive, so the order of integration may be exchanged. The integral over x gives 1/y, and the integral of 1/y from 1 to 2 is ln 2. Hence

A = 2g ln 2 = 1.386 g.

The result does not depend on T. For a finite range of correlation times the plateau holds for windows well inside that range. A constant background of this kind raises a single-trap peak without moving it.

**Q:** Would that background matter in your transistor?

**A:** Take a rough trap density of 10¹⁷ cm⁻³eV⁻¹, uniform in energy and depth, and let ln τ grow linearly with depth, by one unit per 0.1 nm. The occupation factor p(1 − p), integrated over trap energy, gives kT. The effective number of traps per unit of ln τ is then

10¹⁷ × 0.0259 × 10⁻⁸ × 5 × 10⁻¹¹ ≈ 1.3 × 10⁻³,

with lengths in cm and energy in eV. If each has the same current step as the fast trap, the mean background is 2.5% of the fast peak.

That is an average over many nominally equal transistors. With so few traps expected, one device does not show a smooth 2.5% background: most have no further active trap in a given decade of τ, and a few have one of full size. At this density a device with two active traps is itself rare, below 1%. The tunnelling picture used here also differs from the thermally activated switching assumed below for the two chosen traps, and the equal step assumes that millisecond traps lie about 0.5 nm deep. If τ = τ₀ exp(depth/0.1 nm) with a rough τ₀ = 10⁻¹⁰ s, a time of 3 ms is reached 1.7 nm into the oxide, where the step is much smaller. The background then drops to about 0.1%, and exchange of such deep traps with the nearby gate lowers it further. The 2.5% can therefore be too large by more than an order of magnitude.

**Q:** Which other neglected effects could spoil the result?

**A:** White noise of one-sided spectral density S adds S/(2T). With S = 4kTgₘ, where kT is the thermal energy at 300 K (T here is the temperature, not the window) and gₘ is the transconductance, channel thermal noise is 2 × 10⁻⁷ of the fast peak. For a rough gate leakage of 0.1 A/cm², the tunnelling current is 5 pA, and its shot noise is 4 × 10⁻¹³ of that peak. Amplifier noise is not included and must be measured for the actual set-up.

A steady current drift D makes adjacent means differ by DT and adds D²T²/2. A threshold drift of 1 mV in 60 s then contributes 8 × 10⁻⁵ of the slow peak. Record length matters more: 60 s holds about 211 windows of 283.9 ms, and the simulated height of the slow peak scattered by 12% between records.

Temperature has a strong effect. If both dwell times share a rough activation energy E = 0.6 eV, ln τ contains E/kT, and

d(ln τ)/dT = −E/(kT²),

where T in this equation is the temperature. At 300 K, ln τ falls by 0.077 per kelvin, so one kelvin shortens τ by 7.4%. At 85 °C it is 43 times shorter, and the fast peak moves from 5.68 ms to 0.13 ms. With different activation energies p would change too, and with it the height.

Independence also has a limit. Two trapped electrons 50 nm apart, without screening by gate or channel and with the mean permittivity of Si and SiO₂, have an interaction energy of 0.14 kT. A rate that follows this energy through a Boltzmann factor would change by about 15%. In this transistor that overstates the coupling, because the gate lies only 1.5 nm from the traps. With the gate treated as a metal plane, the energy at 50 nm is 0.0014 kT, and it reaches 0.14 kT only at about 8 nm. With the channel also treated as a conductor, that distance is about 3 nm. The sum of independent traps can therefore fail for pairs a few nanometres apart.

**Q:** How far is all this from a real transistor?

**A:** The dimensions, oxide thickness and bias are rough values for a small planar silicon device, and dwell times of milliseconds to seconds are within the wide range that oxide traps cover. The assumed 0.6 V across the oxide gives 3 MV/cm, below a rough breakdown field of 10 MV/cm. The weakest assumption concerns the height: the trapped charge is taken to shift the threshold uniformly and do nothing else. A charged trap also scatters carriers. Let the trapped charge per area, q/(WL), add αq/(WL) to the inverse mobility 1/μ. For this small change the drain current I falls by a further Iαμq/(WL). Dividing by the threshold part of the step, 0.75gₘq/(CoxWL), gives the ratio αμCoxI/(0.75gₘ). With the rough values α = 10⁴ V s/C and μ = 200 cm²/Vs this is 0.46, so for a trap that is neutral when empty the current step grows by 46% and the peak height is multiplied by 1.46² ≈ 2.1. A trap that is positive when empty stops scattering as a charge when it captures an electron, and the mobility part then reduces the step instead. Uneven current flow around individual dopants can change the step further and is not estimated here. At fixed τc and τe neither effect moves the peak of an isolated trap, because both enter through s² alone. Carrier degeneracy needs no separate correction either, since the dwell times are given at the operating bias.

The position can change if the switching itself departs from the model. A trap with a further internal state can have non-exponential dwell times and more than one relaxation time. The factor 1.8926 then need not convert the peak position into a correlation time. The complete set of values is in the numerical output below.

Numbers as computed

```
Peak position x* = T/tau: 1.892618
exp(-x*): 0.150677
Peak height F(x*): 0.381139
Turning point of x^3 F', root of exp(x)=1+2x: 1.2564
F within 1% of peak for x from 1.587 to 2.253
Integral of F over ln x: 1.386294; 2 ln 2 = 1.386294
Temperature: 300 K
Gate width, length: 100, 50 nm
Oxide thickness, trap depth: 2.0, 0.5 nm
Transconductance: 50 uA/V
Drain current: 5.0 uA
Oxide capacitance: 1.727 uF/cm2
Threshold shift per trap: 1.392 mV
Current step per trap: 69.60 nA
Fast trap tau_c, tau_e, tau: 12, 4, 3.000 ms
Slow trap tau_c, tau_e, tau: 200, 600, 150.0 ms
Filled fraction fast, slow: 0.25, 0.75
Signal variance of each trap: fast 908.2, slow 908.2 nA^2
Fast trap alone, peak window: 5.678 ms
Slow trap alone, peak window: 283.9 ms
Peak Allan variance, fast trap: 346.1 nA^2
Peak Allan deviation, fast trap: 18.61 nA
Simulated peak Allan variance: 346.9 +- 0.5 nA^2
Both traps, first maximum: 6.304 ms, 369.6 nA^2
Both traps, minimum between: 39.44 ms, 253.7 nA^2
Both traps, second maximum: 259.4 ms, 365.9 nA^2
Ratio of the two correlation times: 50.0
Threshold ratio for two maxima, equal variances: 11.32
Merged case tau: 3.0 and 15.0 ms
Merged case single peak: 11.66 ms
Merged case apparent tau: 6.16 ms
Record length: 60 s
Scatter of one record at peak, fast trap: 1.7 %
Scatter of one record at peak, slow trap: 12.1 %
Background trap density (rough): 1e+17 /(cm3 eV)
Tunnelling decay length (rough): 0.1 nm
Effective background traps per unit ln tau: 1.29e-03
Mean trap background / fast peak: 2.51 %
Channel thermal noise / fast peak: 2.1e-07
Gate leakage (rough): 0.1 A/cm2, 5.0 pA
Gate shot noise / fast peak: 4.1e-13
Threshold drift (rough): 16.7 uV/s
Drift / slow peak: 8.1e-05
Scattering coefficient (rough): 1e+04 V s/C
Mobility (rough): 200 cm2/Vs
Mobility part / number part of step: 0.46
Peak height factor with mobility part: 2.13
Activation energy (rough): 0.6 eV
Fall of tau per kelvin at 300 K: 7.7 %
Fall of tau from 300 K to 358.15 K: factor 43.3
Fast peak window at 358.15 K: 0.131 ms
Trap separation: 50 nm
Unscreened trap-trap energy / kT: 0.143
Oxide voltage: 0.6 V
Oxide field, rough breakdown: 3.0, 10 MV/cm
```
